# Counting Defects per Pixel from the Peaks of a Dark-Current Histogram: a numerical check

```python
# Result under test: a pixel dark-rate histogram is a sum of Gaussians at
# mu0 + n*g with variance a + n*b and Poisson(lam) areas; a binned maximum-
# likelihood fit recovers lam (mean defects per pixel) and g (electrons/s
# generated by one defect). mu0: background rate; a: variance of the
# zero-defect peak; b: variance added by each defect.
# Synthetic pixels are built from single emission events, not from the mixture.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import ndtr, gammaln, gamma
from scipy.stats import chi2

rng = np.random.default_rng(2024)
N_MAX = 30
n_pixels, lam_true, g_true, mu_true = 20000, 2.0, 50.0, 20.0
rate_spread, background_spread, read_noise = 2.5, 4.0, 5.0
n_frames, t_frame, bin_width = 40, 0.5, 2.0
tau = n_frames * t_frame


def bin_model(p, edges):
    """Bin probabilities and derivatives with respect to lam, mu0, g, a, b."""
    lam, mu, g, a, b = p
    n = np.arange(N_MAX + 1)[:, None]
    var = a + b * n
    sd = np.sqrt(var)
    z = (edges[None, :] - mu - g * n) / sd
    weight = np.exp(n * np.log(lam) - lam - gammaln(n + 1))
    low, high = ndtr(z), ndtr(-z)
    cdf = np.where(z[:, :-1] > 0, high[:, :-1] - high[:, 1:],
                   low[:, 1:] - low[:, :-1])
    phi = np.exp(-z**2 / 2) / np.sqrt(2 * np.pi)
    d_mean = -weight * np.diff(phi, axis=1) / sd
    d_var = -weight * np.diff(z * phi, axis=1) / (2 * var)
    prob = (weight * cdf).sum(0)
    jac = np.array([(weight * (n / lam - 1) * cdf).sum(0), d_mean.sum(0),
                    (n * d_mean).sum(0), d_var.sum(0), (n * d_var).sum(0)])
    return np.maximum(prob, 1e-300), jac


def information(p, edges, total):
    prob, jac = bin_model(p, edges)
    return total * (jac / prob) @ jac.T


def fit(h, edges, p):
    """Fisher scoring with step halving."""
    p = np.array(p, float)
    prob, jac = bin_model(p, edges)
    loglik = (h * np.log(prob)).sum()
    converged = False
    for iteration in range(200):
        score = jac @ (h / prob)
        step = np.linalg.solve(h.sum() * (jac / prob) @ jac.T, score)
        if score @ step < 1e-6:
            converged = True
            break
        scale, accepted = 1.0, False
        while scale > 1e-8 and not accepted:
            q = p + scale * step
            if min(q[0], q[2], q[3]) > 0 and q[4] >= 0:
                prob_q, jac_q = bin_model(q, edges)
                loglik_q = (h * np.log(prob_q)).sum()
                if loglik_q >= loglik - 1e-8:
                    p, prob, jac, loglik = q, prob_q, jac_q, loglik_q
                    accepted = True
            scale /= 2
        if not accepted:
            break
    cov = np.linalg.inv(information(p, edges, h.sum()))
    return p, np.sqrt(np.diag(cov)), loglik, iteration, converged


def start_values(h, edges, label_shift=0):
    """Start from the first revival of the characteristic function."""
    x = (edges[1:] + edges[:-1]) / 2
    total = h.sum()
    mean = (h * x).sum() / total
    sd = np.sqrt((h * (x - mean)**2).sum() / total)
    k = np.linspace(3 / sd, 40 / sd, 600)
    char = np.exp(1j * np.outer(k, x)) @ h / total
    i = np.argmax(abs(char))
    g = 2 * np.pi / k[i]
    v = -2 * np.log(abs(char[i])) / k[i]**2
    lam_rough = (sd**2 - v) / g**2
    mu = np.angle(char[i]) / k[i]
    mu += g * (np.round((mean - lam_rough * g - mu) / g) + label_shift)
    lam = (mean - mu) / g
    return np.array([lam, mu, g, v / 2, v / (2 * lam)])


def normal_rates(size):
    return rng.normal(g_true, rate_spread, size)


def simulate(total, lam_pixel, draw_rates):
    """Midgap defects: each second event of a Poisson stream is an electron."""
    n = rng.poisson(lam_pixel, total)
    rates = draw_rates(n.sum())
    events = rng.poisson(2 * rates * tau)
    electrons = (events + rng.integers(0, 2, len(events))) // 2
    owner = np.repeat(np.arange(total), n)
    charge = np.bincount(owner, weights=electrons, minlength=total)
    background = np.maximum(rng.normal(mu_true, background_spread, total), 0)
    charge = charge + rng.poisson(background * tau)
    charge = charge + rng.normal(0, read_noise * np.sqrt(n_frames), total)
    return charge / tau, n, rates.mean()


def histogram(x):
    edges = np.arange(np.floor(x.min() - x.std()),
                      x.max() + 3 * x.std(), bin_width)
    return np.histogram(x, edges)[0].astype(float), edges


def pearson(h, edges, p):
    expected = h.sum() * bin_model(p, edges)[0]
    keep = expected >= 5
    obs = np.append(h[keep], h[~keep].sum())
    ex = np.append(expected[keep], h.sum() - expected[keep].sum())
    stat, dof = ((obs - ex)**2 / ex).sum(), len(obs) - 6
    return stat, dof, chi2.sf(stat, dof)


# Alternating emission: mean rate and variance/mean of the electron count
en, ep, window = 3.0, 1.0, 80.0
times = np.cumsum(rng.exponential(1 / en, (20000, 140))
                  + rng.exponential(1 / ep, (20000, 140)), axis=1)
assert times[:, -1].min() > window
counts = (times < window).sum(1)
half_log = 0.5 * np.log(en / ep)
rate_formula = np.sqrt(en * ep) / (2 * np.cosh(half_log))
fano_formula = 1 - 1 / (2 * np.cosh(half_log)**2)
fano_sim = counts.var() / counts.mean()
assert abs(counts.mean() / (rate_formula * window) - 1) < 0.01
assert abs(fano_sim / fano_formula - 1) < 0.05

# Derivatives and characteristic function
a_true = (background_spread**2 + read_noise**2 / (n_frames * t_frame**2)
          + mu_true / tau)
b_true = rate_spread**2 + 0.5 * g_true / tau
truth = np.array([lam_true, mu_true, g_true, a_true, b_true])
wide = np.arange(-200.0, 1000.0, bin_width)
jac = bin_model(truth, wide)[1]
for i in range(5):
    d = np.zeros(5)
    d[i] = 1e-4 * truth[i]
    diff = (bin_model(truth + d, wide)[0]
            - bin_model(truth - d, wide)[0]) / (2 * d[i])
    assert abs(diff - jac[i]).max() < 1e-5 * abs(jac[i]).max()
grid = np.arange(-200, 1000, 0.25)
density = np.zeros_like(grid)
for n in range(N_MAX + 1):
    v = a_true + n * b_true
    density += (np.exp(n * np.log(lam_true) - lam_true - gammaln(n + 1)
                       - (grid - mu_true - n * g_true)**2 / (2 * v))
                / np.sqrt(2 * np.pi * v))
for k in (0.03, 0.08, 2 * np.pi / g_true):
    direct = (density * np.exp(1j * k * grid)).sum() * 0.25
    closed = np.exp(1j * mu_true * k - a_true * k**2 / 2 + lam_true
                    * (np.exp(1j * g_true * k - b_true * k**2 / 2) - 1))
    assert abs(direct - closed) < 1e-7
revival = abs(closed)

# Worked example
x, n_defects, _ = simulate(n_pixels, lam_true, normal_rates)
h, edges = histogram(x)
start = start_values(h, edges)
best, err, loglik, iterations, converged = fit(h, edges, start)
assert converged
assert np.all(abs(best - truth) < 4.5 * err)
assert abs(best[0] - n_defects.mean()) < 0.3 * err[0]
stat, dof, p_value = pearson(h, edges, best)
assert p_value > 1e-3
peak = np.rint((x - best[1]) / best[2]).astype(int)
observed = np.array([(peak == n).sum() for n in range(6)])
n6 = np.arange(6)
expected = n_pixels * np.exp(n6 * np.log(best[0]) - best[0] - gammaln(n6 + 1))
assert np.all(abs(observed - expected) < 5 * np.sqrt(expected))
wrong = fit(h, edges, start_values(h, edges, -1))
label_cost = 2 * (loglik - wrong[2])
assert label_cost > 100

# Error bars: resolved-peak formulae, then repeated synthetic experiments
full_err = np.sqrt(np.diag(np.linalg.inv(information(truth, wide, n_pixels))))
ns = np.arange(N_MAX + 1)
w = np.exp(ns * np.log(lam_true) - lam_true - gammaln(ns + 1))
w = n_pixels * w / (a_true + b_true * ns)
regression = np.array([[w.sum(), (w * ns).sum()],
                       [(w * ns).sum(), (w * ns**2).sum()]])
resolved_err = np.array([np.sqrt(lam_true / n_pixels),
                         np.sqrt(np.linalg.inv(regression)[1, 1])])
assert np.all(abs(full_err[[0, 2]] / resolved_err - 1) < 0.04)
repeats, small = 200, 4000
estimates = []
for _ in range(repeats):
    hs, es = histogram(simulate(small, lam_true, normal_rates)[0])
    result = fit(hs, es, start_values(hs, es))
    assert result[4]
    estimates.append(result[0])
estimates = np.array(estimates)
predicted = full_err * np.sqrt(n_pixels / small)
scatter = estimates.std(0, ddof=1) / predicted
bias = (estimates.mean(0) - truth) / predicted
assert np.all((scatter[[0, 2]] > 0.8) & (scatter[[0, 2]] < 1.25))
assert np.all(abs(bias[[0, 2]]) < 0.35)
overlap = []
for ratio in (0.1, 0.2, 0.3, 0.4, 0.5):
    p = [lam_true, mu_true, g_true, (ratio * g_true)**2, 0.0]
    e = np.sqrt(np.diag(np.linalg.inv(information(p, wide, n_pixels))))
    overlap.append((ratio, 100 * e[0] / lam_true, 100 * e[2] / g_true))
assert np.all(np.diff(np.array(overlap), axis=0) > 0)

# Nonuniform mean defect density, 30 percent relative spread
density_spread = 0.3
lam_map = rng.gamma(density_spread**-2, lam_true * density_spread**2, n_pixels)
xc, nc, _ = simulate(n_pixels, lam_map, normal_rates)
hc, ec = histogram(xc)
clustered = fit(hc, ec, start_values(hc, ec))
stat_c, dof_c, p_c = pearson(hc, ec, clustered[0])
assert clustered[4] and p_c < 1e-6
assert abs(clustered[0][0] - nc.mean()) < 0.02

# Silicon estimates; all material values are rough
temperature, n_i, v_thermal = 300.0, 1e10, 1e7
kt = const.k * temperature / const.e
cross_section = 2 * best[2] / (v_thermal * n_i)
level_offset = 0.05
offset_factor = np.cosh(level_offset / kt)
gap_zero = 1.2


def log_rate(T):
    return 2 * np.log(T) - gap_zero * const.e / (2 * const.k * T)


slope = 2 / temperature + gap_zero / (2 * kt * temperature)
assert abs((log_rate(300.01) - log_rate(299.99)) / 0.02 / slope - 1) < 1e-5
chip_delta_t = 0.2
field_max, mass_ratio, permittivity, depth = 0.01, 0.25, 11.7, 0.56


def barrier_factor(field):
    return (4 / 3 * np.sqrt(2 * mass_ratio * const.m_e) * (kt * const.e)**1.5
            / (const.hbar * const.e * field * 1e8))


def tunnel_gain(field):
    K = barrier_factor(field)
    top = min(depth / kt, 4 * (40 / K)**(2 / 3))
    return quad(lambda u: np.exp(u - K * u**1.5), 0, top)[0]


K = barrier_factor(field_max)
series = sum(2 / 3 * gamma(2 * (j + 1) / 3) * K**(-2 * (j + 1) / 3)
             / gamma(j + 1) for j in range(25))
assert abs(tunnel_gain(field_max) / series - 1) < 1e-5
fields = np.linspace(0, field_max, 101)
gains = np.array([0.0] + [tunnel_gain(f) for f in fields[1:]])


def field_rates(size):
    return g_true * (1 + np.interp(rng.uniform(0, field_max, size),
                                   fields, gains))


sample = field_rates(200000)
field_spread = sample.std() / sample.mean()
xf, nf, mean_rate = simulate(n_pixels, lam_true, field_rates)
hf, ef = histogram(xf)
tunnelled = fit(hf, ef, start_values(hf, ef))
assert tunnelled[4]
assert abs(tunnelled[0][2] / mean_rate - 1) < 0.01
assert abs(tunnelled[0][0] - nf.mean()) < 0.02
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
lowering = 2 * np.sqrt(coulomb * field_max * 0.1 / permittivity)
pf = 0.5 + quad(lambda c: 0.5 * np.exp(lowering / kt * np.sqrt(c)), 0, 1)[0]
pf_rate = 2 * pf / (1 + pf)

print(f"pixels {n_pixels}; frames {n_frames} x {t_frame} s; tau {tau:.0f} s")
print(f"bin width {bin_width} e/s; read noise {read_noise} e per frame")
print(f"input spreads: background {background_spread}, defect {rate_spread} e/s")
print(f"variance/mean, e_n/e_p=3: simulated {fano_sim:.3f}, "
      f"formula {fano_formula:.3f}")
print(f"height of first revival |C(2pi/g)|: {revival:.3f}")
names = ["lambda", "mu0 [e/s]", "g [e/s]", "a [(e/s)^2]", "b [(e/s)^2]"]
print("parameter: input, start, fit, standard error")
for name, t, s, f, e in zip(names, truth, start, best, err):
    print(f"  {name}: {t:.3f}, {s:.3f}, {f:.4f}, {e:.4f}")
print(f"scoring steps: {iterations}")
print(f"true sample mean of n: {n_defects.mean():.4f}")
print(f"Pearson: {stat:.1f} for {dof} degrees of freedom, p={p_value:.3f}")
print("peak n: pixels counted, Poisson area from fit")
for n in range(6):
    print(f"  {n}: {observed[n]}, {expected[n]:.0f}")
print(f"label shifted by one: lambda {wrong[0][0]:.3f}, "
      f"g {wrong[0][2]:.2f} e/s, converged {wrong[4]}")
print(f"  rise of -2 ln L: {label_cost:.0f}")
print(f"errors, resolved formula: lambda {resolved_err[0]:.5f}, "
      f"g {resolved_err[1]:.5f} e/s")
print(f"errors, full information: lambda {full_err[0]:.5f}, "
      f"g {full_err[2]:.5f} e/s")
print(f"{repeats} repeats of {small} pixels, scatter/predicted error: "
      f"lambda {scatter[0]:.2f}, g {scatter[2]:.2f}")
print("width/g (true b=0, b fitted): error of lambda [%], error of g [%]")
for row in overlap:
    print(f"  {row[0]:.1f}: {row[1]:.3f}, {row[2]:.4f}")
print(f"density spread {100*density_spread:.0f} %: lambda "
      f"{clustered[0][0]:.4f}, true mean {nc.mean():.4f}")
print(f"  Pearson {stat_c:.1f} for {dof_c}, p={p_c:.1e}")
for fano in (0.5, 1.0):
    s2 = best[4] - fano * best[2] / tau
    assert s2 > 0
    print(f"defect rate spread if variance/mean={fano}: {np.sqrt(s2):.3f} e/s")
print(f"rough silicon: T {temperature:.0f} K, n_i {n_i:.0e} cm^-3, "
      f"v {v_thermal:.0e} cm/s")
print(f"midgap capture cross section: {cross_section:.3e} cm^2")
print(f"level {level_offset} eV off midgap: cross section x {offset_factor:.2f}")
print(f"extrapolated gap {gap_zero} eV: d ln g/dT = {100*slope:.2f} %/K")
print(f"  {chip_delta_t} K over chip: g changes {100*slope*chip_delta_t:.2f} %")
print(f"field 0 to {field_max} MV/cm, tunnelling mass {mass_ratio} m")
print(f"  semiclassical gain at top field (not valid here): {100*gains[-1]:.1f} %")
print(f"  test rates from this formula: mean gain {100*(sample.mean()/g_true-1):.1f} %, "
      f"relative rate spread {100*field_spread:.1f} %")
print(f"  refit: g {tunnelled[0][2]:.3f}, true mean rate {mean_rate:.3f} e/s")
print(f"  refit: lambda {tunnelled[0][0]:.4f}, true mean {nf.mean():.4f}")
print(f"Poole-Frenkel, permittivity {permittivity}: lowering {lowering:.4f} eV")
print(f"  one emission rate x {pf:.2f}, g for equal zero-field rates x {pf_rate:.2f}")
print("tests ok")
```

Output:

```
pixels 20000; frames 40 x 0.5 s; tau 20 s
bin width 2.0 e/s; read noise 5.0 e per frame
input spreads: background 4.0, defect 2.5 e/s
variance/mean, e_n/e_p=3: simulated 0.632, formula 0.625
height of first revival |C(2pi/g)|: 0.764
parameter: input, start, fit, standard error
  lambda: 2.000, 1.994, 1.9948, 0.0100
  mu0 [e/s]: 20.000, 19.244, 20.0162, 0.0628
  g [e/s]: 50.000, 50.414, 50.0033, 0.0307
  a [(e/s)^2]: 19.500, 17.351, 19.3259, 0.4360
  b [(e/s)^2]: 7.500, 8.702, 7.5892, 0.2571
scoring steps: 3
true sample mean of n: 1.9948
Pearson: 136.6 for 119 degrees of freedom, p=0.129
peak n: pixels counted, Poisson area from fit
  0: 2697, 2721
  1: 5457, 5427
  2: 5402, 5413
  3: 3603, 3600
  4: 1807, 1795
  5: 713, 716
label shifted by one: lambda 2.995, g 50.00 e/s, converged True
  rise of -2 ln L: 2775
errors, resolved formula: lambda 0.01000, g 0.03030 e/s
errors, full information: lambda 0.01000, g 0.03068 e/s
200 repeats of 4000 pixels, scatter/predicted error: lambda 0.91, g 1.03
width/g (true b=0, b fitted): error of lambda [%], error of g [%]
  0.1: 0.500, 0.0503
  0.2: 0.501, 0.1115
  0.3: 0.538, 0.2525
  0.4: 0.989, 0.5644
  0.5: 4.140, 2.1831
density spread 30 %: lambda 2.0003, true mean 2.0004
  Pearson 317.2 for 121, p=1.6e-19
defect rate spread if variance/mean=0.5: 2.518 e/s
defect rate spread if variance/mean=1.0: 2.256 e/s
rough silicon: T 300 K, n_i 1e+10 cm^-3, v 1e+07 cm/s
midgap capture cross section: 1.000e-15 cm^2
level 0.05 eV off midgap: cross section x 3.53
extrapolated gap 1.2 eV: d ln g/dT = 8.40 %/K
  0.2 K over chip: g changes 1.68 %
field 0 to 0.01 MV/cm, tunnelling mass 0.25 m
  semiclassical gain at top field (not valid here): 17.3 %
  test rates from this formula: mean gain 10.0 %, relative rate spread 4.2 %
  refit: g 55.043, true mean rate 55.023 e/s
  refit: lambda 1.9983, true mean 1.9983
Poole-Frenkel, permittivity 11.7: lowering 0.0222 eV
  one emission rate x 1.40, g for equal zero-field rates x 1.17
tests ok
```
